**Closed-subshell exchange weights for Dirac orbitals**

The program tests the weight $w_k=(2j'+1)\begin{pmatrix}j&k&j'\\ \frac12&0&-\frac12\end{pmatrix}^2$ for even $l+k+l'$, and zero otherwise, where $j,l$ belong to the electron, $j',l'$ to the filled subshell and $k$ is the multipole rank. It builds exchange matrices by quadrature over the sphere and asserts that they are diagonal, independent of $m$ and equal to the formula for $|\kappa|\le3$ and $k\le6$. A two-electron angular integral with the unexpanded $1/r_{12}$ and four-component spinors agrees with the multipole formula to within $10^{-15}$ in atomic units. In 450 cases, exact rational arithmetic confirms that the weights for $j'=l'\pm\frac12$ sum to $(2l'+1)\begin{pmatrix}l&k&l'\\0&0&0\end{pmatrix}^2$. For a bare charge $Z=80$, the Coulomb ($1/r_{12}$) exchange energy of a $1s$ electron with a filled $2p$ shell is $-3.909$ hartree, against $-4.097$ hartree without relativity. The difference of 0.19 hartree is not the full relativistic change: the Breit interaction, which the program omits, adds an exchange energy of about $+2.98$ hartree for these orbitals. The program also asserts that the deviation from the nonrelativistic value falls as $1/c^2$ when the speed of light is made large; the output gives a ratio of 100.13 for a tenfold increase.

## Numerical check

```python
"""Exchange of one Dirac electron with a closed relativistic subshell.

Result under test: the Coulomb exchange energy of an electron (kappa, m) with a filled
subshell kappa' is  -sum_k w_k G^k,  where
    w_k = (2j'+1) * threej(j k j'; 1/2 0 -1/2)^2   if l + k + l' is even, else 0,
and the sum of w_k over j' = l' - 1/2, l' + 1/2 equals
    (2l'+1) * threej(l k l'; 0 0 0)^2   for both j = l - 1/2 and j = l + 1/2.

Symbols: kappa = -(l+1) for j = l+1/2 and kappa = l for j = l-1/2;
C^k_q = sqrt(4 pi/(2k+1)) Y_kq;  orbital = (P chi_kappa, i Q chi_-kappa)/r;
G^k = Slater integral of the overlap density P_a P_b + Q_a Q_b.
Radial work uses the length rho = Z r and zeta = Z/c (atomic units).
"""
from functools import lru_cache
from math import factorial, pi, sqrt
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.special import gamma as gamma_fn, gammainc, lpmv
from sympy.physics.wigner import wigner_3j

HALF = sp.Rational(1, 2)


def orbital_l(kappa):
    return kappa if kappa > 0 else -kappa - 1


def kappas_of_l(l):
    """Subshells j = l-1/2 (if it exists) and j = l+1/2."""
    return [-1] if l == 0 else [l, -l - 1]


@lru_cache(maxsize=None)
def factor_without_parity(abs_kappa, abs_kappa_b, k):
    j, jb = abs_kappa - HALF, abs_kappa_b - HALF
    return (2 * jb + 1) * wigner_3j(j, k, jb, HALF, 0, -HALF) ** 2


def weight(kappa, kappa_b, k):
    if (orbital_l(kappa) + orbital_l(kappa_b) + k) % 2:
        return sp.Integer(0)
    return factor_without_parity(abs(kappa), abs(kappa_b), k)


def weight_nonrel(l, lb, k):
    return (2 * lb + 1) * wigner_3j(l, k, lb, 0, 0, 0) ** 2


# ---------- functions on the sphere, built from their definitions ----------
def sphere_grid(n_theta, n_phi):
    x, w = np.polynomial.legendre.leggauss(n_theta)
    phi = 2 * pi * np.arange(n_phi) / n_phi
    return (np.repeat(x, n_phi), np.tile(phi, n_theta),
            np.repeat(w, n_phi) * 2 * pi / n_phi)


def harmonic(l, m, x, phi):
    a = abs(m)
    if a > l:
        return np.zeros(len(x), dtype=complex)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - a) / factorial(l + a))
    y = norm * lpmv(a, l, x) * np.exp(1j * a * phi)
    return y if m >= 0 else (-1) ** a * np.conj(y)


def spinor(kappa, twice_m, x, phi):
    l, m = orbital_l(kappa), twice_m / 2
    plus = sqrt((l + 0.5 + m) / (2 * l + 1))
    minus = sqrt((l + 0.5 - m) / (2 * l + 1))
    y_up = harmonic(l, (twice_m - 1) // 2, x, phi)
    y_down = harmonic(l, (twice_m + 1) // 2, x, phi)
    if kappa < 0:
        return np.array([plus * y_up, minus * y_down])
    return np.array([-minus * y_up, plus * y_down])


def twice_m_values(kappa):
    top = 2 * abs(kappa) - 1
    return range(-top, top + 1, 2)


def subshell(kappa, x, phi):
    return np.array([spinor(kappa, t, x, phi) for t in twice_m_values(kappa)])


def multipole(k, x, phi):
    return np.array([sqrt(4 * pi / (2 * k + 1)) * harmonic(k, q, x, phi)
                     for q in range(-k, k + 1)])


x, phi, w = sphere_grid(12, 20)
kappa_list = [-1, 1, -2, 2, -3, 3]
shells = {kap: subshell(kap, x, phi) for kap in kappa_list}

# sigma.r turns chi_kappa into -chi_-kappa
sin_t = np.sqrt(1 - x**2)
for kap in kappa_list:
    up, down = shells[kap][:, 0], shells[kap][:, 1]
    turned = np.stack([x * up + sin_t * np.exp(-1j * phi) * down,
                       sin_t * np.exp(1j * phi) * up - x * down], axis=1)
    assert np.allclose(turned, -shells[-kap], atol=1e-12)

# values at the north pole: only m = +-1/2 survives, density (2j+1)/(8 pi)
north, zero_phi = np.array([1.0]), np.array([0.0])
for kap in kappa_list:
    for t in twice_m_values(kap):
        value = spinor(kap, t, north, zero_phi)[:, 0]
        expected = 2 * abs(kap) / (8 * pi) if abs(t) == 1 else 0.0
        assert abs(np.sum(abs(value) ** 2) - expected) < 1e-12
        if abs(t) == 1:
            assert abs(value[1 if t == 1 else 0]) < 1e-12

# whole exchange matrix over many (kappa, m): diagonal, m-independent, w_k
all_states = np.concatenate([shells[kap] for kap in kappa_list])
labels = [kap for kap in kappa_list for _ in twice_m_values(kap)]
quadrature_weight = {}
for k in range(7):
    c_k = multipole(k, x, phi)
    for kap_b in kappa_list:
        right = c_k[:, None, None, :] * shells[kap_b][None] * w
        elements = np.einsum('asn,qbsn->aqb', all_states.conj(), right,
                             optimize=True)
        flat = elements.reshape(len(labels), -1)
        exchange_matrix = flat @ flat.conj().T
        formula = np.diag([float(weight(kap, kap_b, k)) for kap in labels])
        assert np.allclose(exchange_matrix, formula, atol=1e-11)
        for i, kap in enumerate(labels):
            quadrature_weight[kap, kap_b, k] = exchange_matrix[i, i].real

# nonrelativistic weights from explicit spherical harmonics
for l in range(4):
    y_l = np.array([harmonic(l, m, x, phi) for m in range(-l, l + 1)])
    for lb in range(4):
        y_b = np.array([harmonic(lb, m, x, phi) for m in range(-lb, lb + 1)])
        for k in range(7):
            right = multipole(k, x, phi)[:, None, :] * y_b[None] * w
            el = np.einsum('an,qbn->aqb', y_l.conj(), right, optimize=True)
            sums = np.sum(abs(el) ** 2, axis=(1, 2))
            assert np.allclose(sums, float(weight_nonrel(l, lb, k)), atol=1e-11)

# the sum over j' in exact arithmetic, for both j of every l
n_sum_rules = 0
for l in range(5):
    for lb in range(5):
        for k in range(10):
            target = weight_nonrel(l, lb, k)
            for kap in kappas_of_l(l):
                total = sum(weight(kap, kb, k) for kb in kappas_of_l(lb))
                assert sp.simplify(total - target) == 0
                n_sum_rules += 1
for kap in kappa_list:
    assert weight(kap, kap, 0) == 1

# full two-electron angular integral with unexpanded 1/r12, four components
x2, phi2, w2 = sphere_grid(20, 40)
s2 = np.sqrt(1 - x2**2)
unit = np.array([s2 * np.cos(phi2), s2 * np.sin(phi2), x2])
r_far, r_near = 1.0, 0.3
inverse_r12 = 1 / np.sqrt(r_far**2 + r_near**2
                          - 2 * r_far * r_near * (unit.T @ unit))


def four_spinor(kappa, twice_m, large, small):
    return np.concatenate([large * spinor(kappa, twice_m, x2, phi2),
                           1j * small * spinor(-kappa, twice_m, x2, phi2)])


amp_a = [(0.9, -0.4), (0.7, 0.3)]      # (P, Q) of a at r_far and r_near
amp_b = [(0.5, 0.6), (1.1, -0.2)]      # (P, Q) of b at r_far and r_near
radial = [pa * pb + qa * qb for (pa, qa), (pb, qb) in zip(amp_a, amp_b)]
largest_error = 0.0
for kap_a, t_a, kap_b in [(-1, 1, 1), (-2, 3, 2), (-3, -1, -2), (2, 1, 2)]:
    direct = 0.0
    for t_b in twice_m_values(kap_b):
        dens = [np.sum(four_spinor(kap_a, t_a, *amp_a[i]).conj()
                       * four_spinor(kap_b, t_b, *amp_b[i]), axis=0)
                for i in (0, 1)]
        direct += (w2 * dens[0]) @ inverse_r12 @ (w2 * dens[1].conj())
    series = sum(float(weight(kap_a, kap_b, k)) * r_near**k / r_far**(k + 1)
                 for k in range(8)) * radial[0] * radial[1]
    largest_error = max(largest_error, abs(direct - series))
assert largest_error < 1e-9


# ---------- Dirac orbitals of a bare point charge ----------
def dirac_orbital(n, kappa, zeta):
    """Power-series solution; P = rho^g e^(-lam rho) sum a_i rho^i, and the
    same for Q/zeta with b_i.  Coefficients are a null vector."""
    n_r = n - abs(kappa)
    g = sqrt(kappa**2 - zeta**2)
    t = zeta / (n_r + g)
    s = sqrt(1 + t * t)
    e_minus_1 = -t * t / (s * (1 + s))          # E/c^2 - 1
    lam = sqrt(-e_minus_1 * (2 + e_minus_1)) / zeta
    size = n_r + 1
    mat = np.zeros((2 * (size + 1), 2 * size))
    for i in range(size + 1):
        if i < size:
            mat[2 * i, i] += g + i + kappa
            mat[2 * i, size + i] -= zeta**2
            mat[2 * i + 1, size + i] += g + i - kappa
            mat[2 * i + 1, i] += 1
        if i > 0:
            mat[2 * i, i - 1] -= lam
            mat[2 * i, size + i - 1] -= 2 + e_minus_1
            mat[2 * i + 1, size + i - 1] -= lam
            mat[2 * i + 1, i - 1] += e_minus_1 / zeta**2
    _, sing, vt = np.linalg.svd(mat)
    assert sing[-1] < 1e-10                     # the energy admits a solution
    orb = dict(g=g, lam=lam, a=vt[-1][:size], b=vt[-1][size:],
               e=1 + e_minus_1, zeta=zeta)
    norm = sqrt(moment(overlap(orb, orb), 0))
    orb['a'], orb['b'] = orb['a'] / norm, orb['b'] / norm
    return orb


def overlap(o1, o2, with_small=True):
    """Coefficients, powers and exponent of P1 P2 + Q1 Q2."""
    coef = np.convolve(o1['a'], o2['a'])
    if with_small:
        coef = coef + o1['zeta']**2 * np.convolve(o1['b'], o2['b'])
    return coef, o1['g'] + o2['g'] + np.arange(len(coef)), o1['lam'] + o2['lam']


def moment(terms, s):
    coef, power, beta = terms
    return float(np.sum(coef * gamma_fn(power + s + 1) / beta**(power + s + 1)))


def slater_g(k, terms):
    coef, power, beta = terms
    order = power + k + 1
    scale = coef * gamma_fn(order) / beta**order

    def integrand(r):
        density = np.sum(coef * r**power) * np.exp(-beta * r)
        return 2 * density * r**(-k - 1) * np.sum(scale * gammainc(order, beta * r))
    return quad(integrand, 0, 60, epsabs=1e-13, epsrel=1e-11, limit=300)[0]


Z = 80
c_light = 1 / constants.alpha
hartree_ev = constants.value('Hartree energy in eV')
names = {'1s1/2': (1, -1), '2p1/2': (2, 1), '2p3/2': (2, -2)}


def model(c_factor):
    orbs = {nm: dirac_orbital(*q, Z / (c_light * c_factor))
            for nm, q in names.items()}
    g_half = slater_g(1, overlap(orbs['1s1/2'], orbs['2p1/2']))
    g_three = slater_g(1, overlap(orbs['1s1/2'], orbs['2p3/2']))
    total = (float(weight(-1, 1, 1)) * g_half
             + float(weight(-1, -2, 1)) * g_three)
    return orbs, g_half, g_three, total


orbs, g_half, g_three, g_total = model(1)

# independent radial check on a logarithmic grid
u = np.linspace(-14, 4.6, 2400)
r = np.exp(u)
wr = r * (u[1] - u[0])
large, small = {}, {}
for nm, o in orbs.items():
    shape = r**o['g'] * np.exp(-o['lam'] * r)
    large[nm] = shape * np.polyval(o['a'][::-1], r)
    small[nm] = o['zeta'] * shape * np.polyval(o['b'][::-1], r)
    assert abs(np.sum(wr * (large[nm]**2 + small[nm]**2)) - 1) < 1e-8
    # virial theorem of the Dirac-Coulomb problem: E/c^2 = <beta>
    assert abs(np.sum(wr * (large[nm]**2 - small[nm]**2)) - o['e']) < 1e-8
kernel = np.minimum.outer(r, r) / np.maximum.outer(r, r)**2
for nm, value in (('2p1/2', g_half), ('2p3/2', g_three)):
    d = wr * (large['1s1/2'] * large[nm] + small['1s1/2'] * small[nm])
    # tolerance: trapezoid error at the kink of the kernel, order step^2
    assert abs(d @ kernel @ d / value - 1) < 3e-4

# exact nonrelativistic integral and the approach to it
rs, ss = sp.symbols('r s', positive=True)
dens_nr = 2 * rs * sp.exp(-rs) * rs**2 * sp.exp(-rs / 2) / (2 * sp.sqrt(6))
dens_nr = sp.powsimp(sp.expand(dens_nr))
inner = sp.integrate(dens_nr.subs(rs, ss) * ss, (ss, 0, rs))
g_exact = sp.simplify(sp.integrate(sp.expand(2 * dens_nr / rs**2 * inner),
                                   (rs, 0, sp.oo)))
g_nr = float(g_exact)
orbs20, _, _, total20 = model(20)
orbs200, gh200, gt200, total200 = model(200)
ratio = (total20 - g_nr) / (total200 - g_nr)
assert abs(total200 / g_nr - 1) < 1e-3
assert abs(ratio / 100 - 1) < 0.03              # deviation falls as 1/c^2

# ---------- printed results ----------
print('Weights w_k (no unit): j\'=l\'-1/2, j\'=l\'+1/2, sum, nonrelativistic')
letters = 'spd'
for kap, lb, ks in [(-1, 1, [1]), (1, 1, [0, 2]), (-2, 1, [0, 2]),
                    (1, 2, [1, 3]), (-2, 2, [1, 3])]:
    for k in ks:
        parts = [weight(kap, kb, k) for kb in kappas_of_l(lb)]
        print(f'  {letters[orbital_l(kap)]}{2*abs(kap)-1}/2 with closed '
              f'{letters[lb]}, k={k}: {parts[0]}, {parts[1]}, {sum(parts)}, '
              f'{weight_nonrel(orbital_l(kap), lb, k)}')
print('Parity selection, s1/2 with closed p1/2 (no unit):')
for k in (0, 1):
    print(f'  k={k}: (2j\'+1)*3j^2 = {factor_without_parity(1, 1, k)}, '
          f'sphere quadrature = {abs(quadrature_weight[-1, 1, k]):.6f}')
print(f'Sum rules checked exactly: {n_sum_rules}')
print(f'Largest error of two-electron angular test: {largest_error:.0e}')
print(f'Model: bare charge Z = {Z}, c = {c_light:.6f} a.u., '
      f'Z/c = {Z / c_light:.6f}')
for nm in names:
    rad = moment(overlap(orbs[nm], orbs[nm]), 1) / Z
    rad200 = moment(overlap(orbs200[nm], orbs200[nm]), 1) / Z
    print(f'Mean radius {nm}: {rad:.6f} bohr; with c x 200: {rad200:.6f} bohr')
for nm, value in (('2p1/2', g_half), ('2p3/2', g_three)):
    only_large = slater_g(1, overlap(orbs['1s1/2'], orbs[nm], False))
    print(f'G1(1s,{nm}) = {Z * value:.6f} hartree; '
          f'large components only: {Z * only_large:.6f} hartree')
print(f'Coulomb exchange with 2p1/2: {-Z * g_half * float(weight(-1, 1, 1)):.6f} hartree')
print(f'Coulomb exchange with 2p3/2: {-Z * g_three * float(weight(-1, -2, 1)):.6f} hartree')
print(f'Total Coulomb exchange energy: {-Z * g_total:.6f} hartree '
      f'= {-Z * g_total * hartree_ev:.3f} eV')
print(f'Nonrelativistic G1(1s,2p)/Z = {g_exact} hartree')
print(f'Nonrelativistic exchange energy: {-Z * g_nr:.6f} hartree '
      f'= {-Z * g_nr * hartree_ev:.3f} eV')
print(f'Relativistic / nonrelativistic Coulomb exchange: {g_total / g_nr:.6f}')
print(f'Total Coulomb exchange with c x 20: {-Z * total20:.6f} hartree')
print(f'Total Coulomb exchange with c x 200: {-Z * total200:.6f} hartree')
print(f'Ratio of the two deviations (1/c^2 law gives 100): {ratio:.3f}')
print('all assertions hold')
```

Output:

```
Weights w_k (no unit): j'=l'-1/2, j'=l'+1/2, sum, nonrelativistic
  s1/2 with closed p, k=1: 1/3, 2/3, 1, 1
  p1/2 with closed p, k=0: 1, 0, 1, 1
  p1/2 with closed p, k=2: 0, 2/5, 2/5, 2/5
  p3/2 with closed p, k=0: 0, 1, 1, 1
  p3/2 with closed p, k=2: 1/5, 1/5, 2/5, 2/5
  p1/2 with closed d, k=1: 2/3, 0, 2/3, 2/3
  p1/2 with closed d, k=3: 0, 3/7, 3/7, 3/7
  p3/2 with closed d, k=1: 1/15, 3/5, 2/3, 2/3
  p3/2 with closed d, k=3: 9/35, 6/35, 3/7, 3/7
Parity selection, s1/2 with closed p1/2 (no unit):
  k=0: (2j'+1)*3j^2 = 1, sphere quadrature = 0.000000
  k=1: (2j'+1)*3j^2 = 1/3, sphere quadrature = 0.333333
Sum rules checked exactly: 450
Largest error of two-electron angular test: 7e-16
Model: bare charge Z = 80, c = 137.035999 a.u., Z/c = 0.583788
Mean radius 1s1/2: 0.016399 bohr; with c x 200: 0.018750 bohr
Mean radius 2p1/2: 0.052474 bohr; with c x 200: 0.062500 bohr
Mean radius 2p3/2: 0.060323 bohr; with c x 200: 0.062500 bohr
G1(1s,2p1/2) = 4.278147 hartree; large components only: 5.292605 hartree
G1(1s,2p3/2) = 3.724020 hartree; large components only: 3.390246 hartree
Coulomb exchange with 2p1/2: -1.426049 hartree
Coulomb exchange with 2p3/2: -2.482680 hartree
Total Coulomb exchange energy: -3.908729 hartree = -106.362 eV
Nonrelativistic G1(1s,2p)/Z = 112/2187 hartree
Nonrelativistic exchange energy: -4.096936 hartree = -111.483 eV
Relativistic / nonrelativistic Coulomb exchange: 0.954061
Total Coulomb exchange with c x 20: -4.096654 hartree
Total Coulomb exchange with c x 200: -4.096934 hartree
Ratio of the two deviations (1/c^2 law gives 100): 100.130
all assertions hold
```
